# How Band Offsets Depend on the Interface Plane in Dielectric Fields, part 1

(Sections cited here and not found follow in the second part.)

## I. The shift law and its electrostatic cause

### Result

Let a flat interface have its normal along $z$, with a left material L and a right material R. Well away from the interface the fields are uniform, $F_L$ and $F_R$. Fit a straight line to the conduction-band edge in each material, extend both lines to a chosen plane $z_0$, and call the difference read there the offset $O(z_0)$. Moving the plane by $\delta$ changes the offset by

$$O(z_0+\delta)-O(z_0)=e\,(F_R-F_L)\,\delta .\tag{1}$$

If the left edge is flat and the dielectric on the right carries 10 MV/cm, a displacement of 0.3 nm changes the offset by 0.3 eV in magnitude. The flat left edge is a condition for that number. If the left edge slopes too, and its slope is extended along with the other, the difference of the two fields counts. For silicon against SiO$_2$ with no free charge at the interface, the same field and displacement give 0.2 eV.

The ambiguity belongs to the description and not to the bands. An offset stated together with its plane and the two fields fixes the same band diagram whichever plane was chosen.

### Conventions

The elementary charge $e$ is positive, so an electron has charge $-e$. The electrostatic potential $\phi$ and the field $F$, counted positive along $+z$, are related by $F=-d\phi/dz$. In a uniform material a band edge lies at a fixed energy above the electron's electrostatic energy $-e\phi$. Its slope is therefore

$$\frac{dE}{dz}=-e\frac{d\phi}{dz}=eF .$$

A positive field makes the electron band edge rise along $+z$. Potentials and charge densities are understood as averaged over the atomic oscillations, so that a uniform crystal in a uniform field has a straight band edge.

For the unit conversion, $1\ \mathrm{MV/cm}=10^8\ \mathrm{V/m}=0.1\ \mathrm{V/nm}$. A field of 10 MV/cm is thus 1 V/nm, and it tilts an electron band edge by 1 eV per nanometre.

### The simple case: one flat edge

Let the left edge be a constant level $E_L$. This describes a metal whose Fermi level serves as the reference, or a semiconductor level that is held at one number while the dielectric edge is extended. In the dielectric

$$E_R(z)=A_R+eF_Rz ,$$

where $A_R$ is the value of the fitted line at $z=0$. The offset at $z_0$ is

$$O(z_0)=E_R(z_0)-E_L=A_R-E_L+eF_Rz_0 .$$

Replace $z_0$ by $z_0+\delta$ and subtract. The constants cancel, and

$$O(z_0+\delta)-O(z_0)=eF_R\delta .$$

With $|F_R|=1$ V/nm and $\delta=0.3$ nm, the magnitude is $1\times0.3=0.3$ eV. A displacement of 0.3 nm is on the scale of the distances between atoms, and an interface between two solids does not mark a mathematical plane more sharply than that. For silicon against its oxide, the last silicon atoms of the crystal, the first silicon atoms of the oxide and any plane between them are all reasonable choices.

The limit $F_R=0$ gives no shift, as it must: two flat lines have the same separation at every plane. The dependence on the plane comes from the slope of the dielectric edge, and its size is proportional to the field.

### Both edges sloping

Now let the left edge slope as well:

$$E_L(z)=A_L+eF_Lz,\qquad E_R(z)=A_R+eF_Rz .$$

Their difference at the chosen plane is

$$O(z_0)=E_R(z_0)-E_L(z_0)=(A_R-A_L)+e(F_R-F_L)z_0 .\tag{2}$$

Evaluating (2) at $z_0+\delta$ and at $z_0$ and subtracting gives (1). Setting $F_L=0$ recovers the flat-edge case. Setting $F_L=F_R$ gives two parallel lines, whose separation is the same at every plane however strong the common field is. A strong field is therefore not enough to create the ambiguity; the field must differ on the two sides.

The valence-band offset shifts by the same amount. In each material the valence edge is the conduction edge minus the gap, $E_v=E_c-E_g$, so

$$O_v(z_0)=O(z_0)-(E_{g,R}-E_{g,L}) .$$

The gaps are properties of the two bulk materials and do not depend on $z_0$. With the dielectric on the right, the barrier for electrons is $O$ and the barrier for holes is $-O_v$. A displacement of the plane that raises one barrier lowers the other by the same amount.

### Fields tied by the displacement

In a gate stack $F_L$ and $F_R$ are usually not independent. For linear dielectrics with relative permittivities $\kappa_L$ and $\kappa_R$, the displacement is $D=\varepsilon_0\kappa F$ on each side. If the interface carries no free charge, $D$ is the same on both sides:

$$\kappa_LF_L=\kappa_RF_R\quad\Rightarrow\quad F_L=\frac{\kappa_R}{\kappa_L}F_R .$$

Insert this in (1):

$$O(z_0+\delta)-O(z_0)=eF_R\,\delta\left(1-\frac{\kappa_R}{\kappa_L}\right).\tag{3}$$

Three limits show how the factor works. For $\kappa_R=\kappa_L$ the fields are equal and the shift vanishes. For $\kappa_L\gg\kappa_R$ the left field is small and the flat-edge result returns. For $\kappa_R>\kappa_L$ the left field is the stronger one, and the shift reverses its sign. The last case would apply to HfO$_2$ placed directly on silicon without free interface charge.

Take rough permittivities of 11.7 for silicon, 3.9 for SiO$_2$ and 20 for HfO$_2$, and order the stack along $+z$ as silicon, SiO$_2$, HfO$_2$, metal gate. Under positive gate bias the field points from the gate towards the silicon, along $-z$, so the fields are negative. With $-10$ MV/cm in the SiO$_2$,

$$F_{\rm Si}=\frac{3.9}{11.7}(-10)=-3.33\ \mathrm{MV/cm},\qquad
F_{\rm HfO_2}=\frac{3.9}{20}(-10)=-1.95\ \mathrm{MV/cm}.$$

The metal is field-free, and its surface charge ends the field. For $\delta=+0.3$ nm, (1) gives at the three interfaces:

- Si/SiO$_2$: $(-1.000+0.333)\times0.3=-0.200$ eV.
- SiO$_2$/HfO$_2$: $(-0.195+1.000)\times0.3=+0.2415$ eV.
- HfO$_2$/metal: $(0+0.195)\times0.3=+0.0585$ eV.

The interface between the two dielectrics has the largest shift of the three, although neither material there is a conductor. The metal contact has a flat edge on one side, yet its shift is small because the HfO$_2$ field is small.

These three numbers can be tested against one another. Displace all three planes together by $\delta$, with the layer thicknesses unchanged. The metal level relative to the silicon edge at the first plane is the sum of the three offsets and the two drops across the layers:

$$E_{\rm metal}-E_{\rm Si}(z_1)=O_1+eF_{\rm SiO_2}t_1+O_2+eF_{\rm HfO_2}t_2+O_3 .$$

The drops do not change, so the right side changes by $-0.200+0.2415+0.0585=+0.100$ eV. On the left side the metal level stays where it is, while the silicon line is now read 0.3 nm further along $+z$, where it is lower by $0.333\times0.3=0.100$ eV. The left side also rises by 0.100 eV, and the account closes.

### Why a plane matters: a charged layer has no unique dipole

Equation (1) is geometry. Its physical cause appears when the offset is written in terms of the charge at the interface. Let $\rho(z)$ be the total charge density, free and bound together. Gauss's law in this form reads

$$\frac{dF}{dz}=\frac{\rho}{\varepsilon_0} .$$

Choose a point $a$ in the uniform region on the left and a point $b$ in the uniform region on the right. All of the charge then lies between them, and one integration gives the charge per area

$$\sigma=\int_a^b\rho\,dz=\varepsilon_0(F_R-F_L).\tag{4}$$

The combination that controls the shift in (1) is thus the total interface charge, divided by $\varepsilon_0$. In a field, an interface with no free charge still has $\sigma\neq0$ when the permittivities differ, because the polarizations on the two sides do not match and leave bound charge behind.

Let $U(z)=-e\phi(z)$ be the electron's electrostatic energy, with $dU/dz=eF$. Far from the interface the left band edge is $U+\epsilon_L$ and the right one is $U+\epsilon_R$, where $\epsilon_L$ and $\epsilon_R$ are bulk constants. Write $\Delta E_{\rm bulk}=\epsilon_R-\epsilon_L$. Extending the right line from $b$ back to $z_0$, and the left line from $a$ forward to $z_0$, gives

$$E_R(z_0)=\epsilon_R+U(b)-eF_R(b-z_0),$$
$$E_L(z_0)=\epsilon_L+U(a)+eF_L(z_0-a).$$

Subtract, and use $U(b)-U(a)=e\int_a^bF\,dz$:

$$O(z_0)=\Delta E_{\rm bulk}+e\int_a^bF\,dz-eF_R(b-z_0)-eF_L(z_0-a).$$

Integrate the field by parts, with $z-z_0$ as the integral of 1:

$$\int_a^bF\,dz=\big[(z-z_0)F\big]_a^b-\int_a^b(z-z_0)\frac{dF}{dz}\,dz .$$

The boundary term is $(b-z_0)F_R-(a-z_0)F_L=(b-z_0)F_R+(z_0-a)F_L$. Multiplied by $e$, it cancels the last two terms of $O(z_0)$. What remains, with Gauss's law for $dF/dz$, is

$$O(z_0)=\Delta E_{\rm bulk}-\frac{e}{\varepsilon_0}\int_a^b(z-z_0)\,\rho(z)\,dz .\tag{5}$$

The offset is a bulk term plus the effect of the interface dipole moment, taken about the chosen plane. The points $a$ and $b$ have dropped out, apart from the requirement that they enclose the charge.

Separate the moment into two parts, $\int(z-z_0)\rho\,dz=\int z\rho\,dz-z_0\sigma$. Moving the plane by $\delta$ lowers the moment by $\sigma\delta$ and changes the offset by $+e\sigma\delta/\varepsilon_0$. By (4) this is $e(F_R-F_L)\delta$, which is (1) again. A neutral layer has the same dipole moment about every origin. A charged layer does not, and for it the phrase "the interface dipole" has no value until an origin is named.

Two idealized layers test (5), including its sign. First, place charge $+q$ per area at $z=0$ and $-q$ at $z=d$, with no field outside. The moment is $-qd$ for any $z_0$, and (5) gives $O=\Delta E_{\rm bulk}+eqd/\varepsilon_0$. Directly, the field between the sheets is $+q/\varepsilon_0$, so the electron energy rises by $eqd/\varepsilon_0$ from left to right, in agreement. Second, place a single sheet $\sigma$ at $z_s$. The moment about $z_0$ is $\sigma(z_s-z_0)$, which vanishes at $z_0=z_s$. There the two potential lines meet, and the offset is the bulk term alone; at other planes they have separated by the difference of slopes times the distance.

For the silicon stack, (4) gives at the Si/SiO$_2$ interface

$$\sigma=\varepsilon_0(-1.000+0.333)\ \mathrm{V/nm}=-0.590\ \mathrm{\mu C/cm^2}.$$

With a flat left edge it would be $-0.885\ \mathrm{\mu C/cm^2}$. The ratio of these charges, 2 to 3, is the ratio of the shifts, 0.2 eV to 0.3 eV.

## II. Fixing the plane, and a silicon gate stack

### Symbols and results carried over

The normal $z$ runs from the left material L to the right material R; $F_L$ and $F_R$ are the uniform fields on the two sides, positive along $+z$; and a band edge has slope $dE/dz=eF$. The offset $O(z_0)$ is the right edge minus the left edge, both extended as straight lines to $z_0$. A displacement $\delta$ of the plane changes it by $e(F_R-F_L)\delta$. The total interface charge per area is $\sigma=\varepsilon_0(F_R-F_L)$, and

$$O(z_0)=\Delta E_{\rm bulk}-\frac{e}{\varepsilon_0}\int(z-z_0)\rho\,dz ,$$

where $\rho$ is the total charge density and $\Delta E_{\rm bulk}$ is a bulk term. The example has $-10$ MV/cm in SiO$_2$, $-3.33$ MV/cm at the silicon surface and $-1.95$ MV/cm in HfO$_2$.

### A plane at which the field drops out

Suppose that both outer fields can be brought to zero together, as at flat band with no fixed charge at the interface. The charge density is then $\rho_0$, with $\int\rho_0\,dz=0$, and its dipole gives the zero-field offset $O_0$, which is the same at every plane. Switch on the fields with the ratio $F_L/F_R$ held fixed, and assume linear response: the added density $\rho_1$ grows in proportion to the field and keeps its shape. It carries the whole charge $\sigma$, and its centroid $z_c$ is defined by $\int z\rho_1\,dz=\sigma z_c$. The moment of $\rho_1$ about $z_0$ is $\sigma(z_c-z_0)$, so

$$O(z_0)=O_0-\frac{e\sigma}{\varepsilon_0}(z_c-z_0)=O_0+e(F_R-F_L)(z_0-z_c).\tag{6}$$

At $z_0=z_c$ the extrapolated offset equals the zero-field one. This plane is set by where the induced charge sits, and it need not pass through any atomic layer. If the response is not linear, $z_c$ can itself move with the field. If the interface holds a fixed net charge, the two fields cannot vanish together, and (6) needs a different reference state.

Two measurements or calculations at different fields determine both unknowns. Let $G=F_R-F_L$, and let $O_1$, $O_2$ be the offsets read at the same plane $z=0$ for $G_1$ and $G_2$. From (6), $O_i=O_0-eG_iz_c$. Subtracting one equation from the other, and then eliminating $z_c$, gives

$$z_c=-\frac{O_1-O_2}{e(G_1-G_2)},\qquad O_0=\frac{G_1O_2-G_2O_1}{G_1-G_2}.$$

For $G_2=0$ the second formula returns $O_0=O_2$, as it should.

If the interface has no free charge and can be described by a local permittivity $\kappa(z)$, the induced field is $D/(\varepsilon_0\kappa)$ with constant $D$. Gauss's law gives $\rho_1=D\,d(1/\kappa)/dz$, and hence

$$z_c=\frac{\int z\,\dfrac{d}{dz}\!\left(\dfrac1\kappa\right)dz}{\int\dfrac{d}{dz}\!\left(\dfrac1\kappa\right)dz}.\tag{7}$$

The offset shifts with the chosen plane in proportion to the difference of the two fields, because a charged interface has no unique dipole, and in linear response the offset read at the centroid of the induced charge keeps its zero-field value. What remains is to test this on a numerical interface and to see what mixed planes, the electron layer in silicon and tunnelling mean for a real gate stack.
